# Diamagnetic shift and mass increase of a film subband in an in-plane field, part 2

A magnetic field $B$ along $y$, in the plane of a film confined along $z$ by $V(z)$, raises the lowest subband and changes its mass along $x$. The task here is to evaluate both effects and test their limits. Electrons have charge $-e$ with $e>0$; the masses $m_x,m_y,m_z$ are the same in film and barriers, and $m_y$ is unchanged by the field. The one-electron model omits spin, collisions, lattice vibrations and interactions. For wavevector $k$ along $x$,

$$H(k)=H_0+\frac{(\hbar k+eBz)^2}{2m_x},\qquad H_0=\frac{p_z^2}{2m_z}+V(z).$$

$H_0$ has levels $\varepsilon_n$ and states $\varphi_n$, with $n=0$ the lowest. In $\varphi_0$, $\bar z$ is the mean position, $\zeta=z-\bar z$ and $\sigma^2=\langle\varphi_0|\zeta^2|\varphi_0\rangle$. Also $q=k+eB\bar z/\hbar$, $\ell^2=\hbar/eB$ and $S=\sum_{n>0}|z_{n0}|^2/(\varepsilon_n-\varepsilon_0)$. The mass $m_x^*$ is defined by the curvature at the subband minimum. To quadratic order,

$$\Delta E=\frac{\hbar^2}{2m_x}\frac{\sigma^2}{\ell^4},\qquad g=\frac{m_x^*-m_x}{m_x}=4\,\frac{\hbar^2}{2m_x}\frac{S}{\ell^4}.$$

The first corrections are of order $B^4$, and $m_x/m_x^*=1-g+O(B^4)$. The response $S=\langle\varphi_0|\zeta|\chi\rangle$ follows from $\chi$, orthogonal to $\varphi_0$, with

$$(H_0-\varepsilon_0)\chi=\zeta\varphi_0 .$$

It is bounded by

$$S\le\frac{\sigma^2}{\varepsilon_1-\varepsilon_0},\qquad S\ge\frac{2m_z\sigma^4}{\hbar^2}.$$

In an asymmetric film the minimum lies at

$$q_0=\frac{e^3B^3R}{\hbar m_x},\qquad R=\sum_{n>0}\frac{\zeta_{0n}(\zeta^2)_{n0}}{\varepsilon_n-\varepsilon_0}.$$

With $\lambda=\hbar q\,eB/m_x$, a moving electron is displaced across the film by

$$\delta z=-2\lambda S=-\frac{2\hbar q\,eB\,S}{m_x}.$$

The example is a 10 nm film with barriers 0.25 eV high and mass $0.30\,m_e$, at 10 T. Its lowest subband rises by 0.13 meV and becomes 1.8 % heavier; its second subband becomes about 0.5 % lighter.

### Hard walls

For a flat film of thickness $d$ between infinite walls at $\zeta=\pm d/2$, the ground state is $\varphi_0=\sqrt{2/d}\,\cos p\zeta$ with $p=\pi/d$. Using $2\cos^2p\zeta=1+\cos2p\zeta$,

$$\sigma^2=\frac1d\int_{-d/2}^{d/2}\zeta^2(1+\cos2p\zeta)\,d\zeta .$$

The first term gives $d^2/12$. Two integrations by parts give

$$\int_{-d/2}^{d/2}\zeta^2\cos2p\zeta\,d\zeta=-\frac{2d}{(2p)^2}=-\frac{d^3}{2\pi^2},$$

because $\sin2p\zeta=0$ and $\cos2p\zeta=-1$ at the walls. Therefore

$$\sigma^2=d^2\left(\frac1{12}-\frac1{2\pi^2}\right)=0.03267\,d^2 .$$

For the response, set $\chi=\sqrt{2/d}\,(2m_z/\hbar^2)\,u$. The equation for $\chi$ becomes

$$-u''-p^2u=\zeta\cos p\zeta,\qquad u(\pm d/2)=0 .$$

The source is odd, so try $u=a\zeta\cos p\zeta+(c+b\zeta^2)\sin p\zeta$. Substitution gives

$$-u''-p^2u=(2ap-2b)\sin p\zeta-4bp\,\zeta\cos p\zeta .$$

Matching the two sides requires $b=-1/4p$ and $a=b/p=-1/4p^2$. At the wall the cosine vanishes, so $c=-bd^2/4=d^2/16p$. The solution is

$$u=-\frac{\zeta\cos p\zeta}{4p^2}+\frac{(d^2/4-\zeta^2)\sin p\zeta}{4p}.$$

It is odd and hence orthogonal to $\varphi_0$. The response sum is

$$S=\frac{4m_z}{\hbar^2d}\,J,\qquad J=\int_{-d/2}^{d/2}\zeta\cos p\zeta\;u\,d\zeta .$$

The first part of $u$ contains $\int\zeta^2\cos^2p\zeta\,d\zeta=\sigma^2d/2$ and contributes

$$-\frac{d^2}{4\pi^2}\,d^3\left(\frac1{24}-\frac1{4\pi^2}\right)=d^5\left(-\frac1{96\pi^2}+\frac1{16\pi^4}\right).$$

For the second part, use $\sin p\zeta\cos p\zeta=\tfrac12\sin2p\zeta$. The polynomial $\zeta(d^2/4-\zeta^2)$ vanishes at the walls, so one integration by parts gives

$$\int\zeta\left(\frac{d^2}4-\zeta^2\right)\sin2p\zeta\,d\zeta=\frac1{2p}\int\left(\frac{d^2}4-3\zeta^2\right)\cos2p\zeta\,d\zeta=\frac{3d^4}{4\pi^3}.$$

The constant integrates to zero over a full period, and the $\zeta^2$ integral was found above. Multiplication by $1/8p=d/8\pi$ gives $3d^5/32\pi^4$. Adding both parts,

$$J=\frac{(15-\pi^2)d^5}{96\pi^4},\qquad S=\frac{15-\pi^2}{24\pi^4}\,\frac{m_zd^4}{\hbar^2}.$$

Consequently

$$g=\frac{15-\pi^2}{12\pi^4}\,\frac{m_z}{m_x}\left(\frac d\ell\right)^4=0.004389\,\frac{m_z}{m_x}\left(\frac d\ell\right)^4 .$$

At fixed masses and field, the shift grows as $d^2$ and the mass increase as $d^4$.

### Finite barriers

Let the barriers have height $V_0$, and let the state decay in them as $e^{-\kappa|z|}$. Matching the even ground state at the interface gives $k_z\tan(k_zd/2)=\kappa$, where $k_z$ is its wavevector inside the film. Equivalently, $k_zd/2=\pi/2-\arctan(k_z/\kappa)$. For $k_z\ll\kappa$ the arctangent is nearly its argument, and

$$k_z\left(d+\frac2\kappa\right)\simeq\pi .$$

The level is that of a hard-wall film with effective thickness $d_{\rm eff}=d+2/\kappa$. Using this thickness in $\sigma^2$ and $S$ as well is an approximation, judged below by its numbers.

### The 10 nm film at 10 T

The example has $d=10$ nm, $V_0=0.25$ eV and $m_x=m_z=0.30\,m_e$, for which $\hbar^2/2m_x=127.0$ meV nm². The solution on a grid gives $\varepsilon_0=9.59$ meV, a gap of 28.56 meV, $\sigma^2=4.319$ nm² and $S=150.4$ nm²/eV. Halving the grid step from 0.05 to 0.025 nm, while lengthening the box from 30 to 40 nm, changes $\sigma^2$ by 0.011 % and $S$ by 0.016 %.

The magnetic length is 8.113 nm, so $\ell^{-4}=2.308\times10^{-4}$ nm⁻⁴. Then

$$\Delta E=127.0\times2.308\times10^{-4}\times4.319=0.127\ \text{meV},$$

$$g=4\times0.1270\times2.308\times10^{-4}\times150.4=0.0176 .$$

The second line uses eV. The mass rises from 0.300 to $0.305\,m_e$. The bounds on $S$ are 146.9 and 151.2 nm²/eV, so the variance and the gap alone would have fixed the mass increase to about 3 %.

Hard walls at the same thickness give a shift of 0.096 meV and an increase of 1.01 %. The decay length is $1/\kappa=0.727$ nm, hence $d_{\rm eff}=11.45$ nm. Multiplying the hard-wall increase by $(1.145)^4=1.72$ gives 1.74 %, close to the computed 1.76 %. The fourth power explains why a state with only 0.49 % of its probability in the barriers (from the matched wavefunction; a grid sum that omits the interface points gives 0.45 %) responds so much more strongly: its whole profile is wider.

### Comparison with the full Hamiltonian

The formulas were compared with diagonalization of $H(k)$ at finite field, with the mass taken from the curvature at the minimum:

| $B$ (T) | Shift, formula / full (meV) | Mass increase, formula / full (%) |
|---|---|---|
| 5 | 0.0316 / 0.0316 | 0.441 / 0.442 |
| 10 | 0.1266 / 0.1263 | 1.763 / 1.777 |
| 20 | 0.5064 / 0.5016 | 7.052 / 7.273 |

Placing the interfaces between grid points instead of on them changes the mass entries at 20 T by about 0.004 percentage points. The last digits of the table carry the error of the 0.05 nm grid: in the limit of zero step the 20 T row reads 0.5065 / 0.5017 meV and 7.054 / 7.275 %, and the formula shift at 5 T rounds to 0.0317 meV.

At 20 T the formula overestimates the shift by 1.0 % and underestimates the mass increase by 3.0 %, each relative to the full value. Keeping $1/(1-g)$ unexpanded would give 7.59 %, which is farther from the full result here. The linear form $1+g$ is the better choice for this well.

A harder test used masses of $0.25\,m_e$ along $x$ and $0.40\,m_e$ along $z$, a tilt of 3 meV/nm, and an origin displaced by 7 nm. Between 5 and 10 T the error of the energy formula grew by a factor 15.95 and that of the inverse mass by 15.86, against 16 for a fourth-order remainder. The offset $q_0$ of the minimum grew by 8.00, as its cubic law requires.

The displacement behind the mass change is small. At a sheet density of $10^{11}$ cm⁻² the zero-field Fermi wavevector is 0.0793 nm⁻¹. An electron there moves by $-0.092$ nm according to the formula and by $-0.091$ nm in the full calculation.

### What a measurement of the mass would contain

The in-plane energy contours are ellipses with masses $m_x^*$ and $m_y$. Their area at energy $E$ above the minimum is $2\pi\sqrt{m_x^*m_y}\,E/\hbar^2$. The density of states therefore follows $\sqrt{m_x^*m_y}$. It rises by the factor $\sqrt{1.0176}$, or 0.9 %, about half the change in $m_x$.

### Neglected effects and real films

The parameters are rough values in the regime of a nonpolar ZnO film between (Mg,Zn)O barriers. Nonpolar growth matters because a polarization field across the film would tilt the well. The general formulas would still hold with the tilted state, but the numbers above would not.

Several neglected energies exceed the shift. With a rough $g$-factor of 2 the Zeeman splitting is 1.16 meV. Without spin–orbit coupling it moves the two spin branches rigidly in opposite directions, leaving their mean energy and their masses unchanged. An assumed mobility of 10,000 cm²/Vs, optimistic for so thin a film, gives a collision broadening $\hbar/\tau$ of 0.39 meV, three times the shift. The shift would not appear as a separately resolved line.

The broadening varies inversely with mobility at fixed mass. At 100 cm²/Vs it would be 39 meV, more than the subband gap. Amorphous oxide films, with mobilities of roughly tens of cm²/Vs, therefore lie outside this model at this thickness: their subbands are not separate levels that the field could shift.

Temperature sets another limit. At 2 K the thermal energy is 0.17 meV, far below the gap. At 300 K the Boltzmann factor of the second subband relative to the first is 0.33, and its opposite mass change then enters any average.

Coupling to optical phonons is a large omission in a polar material such as ZnO. With a rough phonon energy of 72 meV and relative permittivities of 3.7 (high frequency) and 8.5 (static), the Fröhlich coupling constant is about 1.1 (1.05 for a bare mass of $0.25\,m_e$, 1.15 for $0.30\,m_e$). Weak-coupling theory for the bulk then gives a mass increase of roughly 20 % at zero field. A measured zero-field mass already contains this effect, but its change with field in the film is not calculated here.

The interaction between electrons is another large omission. At $10^{11}$ cm⁻² and relative permittivity 8.5, the spacing $1/\sqrt{\pi n}$, with $n$ the sheet density, is 17.8 nm, or about 12 effective Bohr radii. The exchange energy, estimated with the film's profile, is about $-5$ meV per electron, against a Fermi energy of 0.8 meV. It also depends on the field: for otherwise free electrons at low temperature, the Zeeman splitting at 10 T gives a spin polarization of about 0.7, which changes the exchange energy by about $-0.9$ meV, several times the shift. A mass measured at this density would therefore contain interaction effects that are not calculated here, and the 1.8 % is only the one-electron orbital part.

Within the one-electron picture, including the average electrostatic potential of the carriers, other corrections are smaller for the stated film:

- Carriers at $10^{11}$ cm⁻², drawn by a gate on one side, produce a field of 0.021 MV/cm at relative permittivity 8.5. Bending calculated from the density of the unbent film raises the shift by about 1.3 % and the mass increase by about 3 %, relative to their own values. Iterating density and potential to self-consistency gives 1.5 % and 3.5 %.
- Making $m_z$ 10 % heavier, with $m_x$, thickness and barriers fixed, lowers the shift by 1.3 % and raises the mass increase by 7.2 %. The hard-wall law would give 10 %; less penetration into the barriers offsets part of it.
- Nonparabolicity, estimated as $2E/E_g$ with a rough gap $E_g=3.3$ eV, adds 0.6 % to the mass at zero field. At 10 T the rise of the level alone adds 0.008 % of the mass. The field also changes the profile and the barrier penetration. Including these through a first-order term $-T^2/E_g$, with $T$ the kinetic energy and the same $E_g$ in film and barriers, gives a field-dependent part of about 0.05 %; the same term puts the zero-field part at 0.5 %.
- Tunnelling through barriers 10 nm thick carries a factor of about $10^{-12}$.

Thickness is a more sensitive input. With $g\propto d_{\rm eff}^4$, an error of 0.5 nm changes the mass increase by about $4\times0.5/11.45=17$ %, at fixed field, masses and barrier height. This exceeds the error of the quadratic formula at any field in the table. For such a film, the confined profile deserves more care than the next order in $B$. The remaining values are collected in the numerical output.

## Computed results

```
film thickness                    10.0 nm
barrier height                    0.25 eV
mass                              0.30 m_e
field                             10.0 T
magnetic length                   8.113 nm
lowest level, grid                9.588 meV
lowest level, matching condition  9.586 meV
gap to second subband             28.56 meV
position variance                 4.3186 nm^2
S                                 150.36 nm^2/eV
lower bound on S                  146.86 nm^2/eV
upper bound on S                  151.20 nm^2/eV
subband shift, formula            0.1266 meV
mass increase, formula            1.763 %
new mass perpendicular to field   0.30529 m_e
   5 T: shift formula 0.0316, full 0.0316 meV; mass formula 0.441, full 0.442 %
  10 T: shift formula 0.1266, full 0.1263 meV; mass formula 1.763, full 1.777 %
  20 T: shift formula 0.5064, full 0.5016 meV; mass formula 7.052, full 7.273 %
hard wall: variance/d^2           0.032673
hard wall: dm/m over (d/l)^4      0.004389
hard wall: shift                  0.0958 meV
hard wall: mass increase          1.013 %
second subband: mass change       -0.474 %
tilted well: error ratio, energy  15.95 (10 T over 5 T)
tilted well: error ratio, 1/mass  15.86 (10 T over 5 T)
tilted well: ratio, k offset      8.00 (10 T over 5 T)
convergence: variance change      0.0107 %
convergence: S change             0.0159 %
sheet density                     1.0e+11 cm^-2
Fermi wavevector, B = 0           0.0793 1/nm
Fermi energy, B = 0               0.798 meV
displacement at k_F, formula      -0.0920 nm
displacement at k_F, full         -0.0910 nm
Zeeman splitting (g = 2)          1.158 meV
assumed mobility                  10000 cm2/Vs
collision broadening hbar/tau     0.386 meV
thermal energy at 2 K             0.172 meV
second/first Boltzmann, 300 K     0.331
assumed relative permittivity     8.5
one-sided gate field              0.0213 MV/cm
gate bending: shift changes by    1.31 %
gate bending: dm changes by       3.13 %
m_z 10% heavier: shift changes by -1.31 %
m_z 10% heavier: dm changes by    7.19 %
assumed bulk gap                  3.3 eV
nonparabolic mass, B = 0 part     0.581 %
nonparabolic mass, field part     0.0077 %
decay length in barrier           0.727 nm
probability inside barriers       0.45 %
leak factor, 10 nm barrier        1.1e-12
```
